# Extra resistance of a transparent contact between a ferromagnet and normal metal: a program that tests the result

```python
"""
Result under test: a transparent ferromagnet/normal-metal interface adds
    r_SI = beta^2 rF rN / (rF + rN)
to the series resistance times area of the two metals.
beta : bulk asymmetry; channel resistivities are 2 rho_star (1 -/+ beta)
rF   : rho_star * spin-diffusion length of the ferromagnet
rN   : resistivity * spin-diffusion length of the normal metal
The independent side is a two-channel resistor network solved from its node
equations. Lengths are in nm and resistance times area in fOhm m^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def layer_links(points, spacing, metal):
    """Resistors along both channels and spin-flip links between them."""
    rho_up, rho_down, flip = metal
    links = []
    for a, b in zip(points[:-1], points[1:]):
        links.append((2*a, 2*b, 1/(rho_up*spacing)))
        links.append((2*a + 1, 2*b + 1, 1/(rho_down*spacing)))
        links.append((2*a, 2*a + 1, flip*spacing/2))
        links.append((2*b, 2*b + 1, flip*spacing/2))
    return links


def parallel(metal):
    return metal[0]*metal[1]/(metal[0] + metal[1])


def diffusion_length(metal):
    return 1/np.sqrt(metal[2]*(metal[0] + metal[1]))


def network(ferro, normal, length_f, length_n, cells=1400,
            barrier=None, shunt=0.0, side_arm=False):
    """Apply 1 V between ends with equal channel potentials; measure."""
    h_f, h_n = length_f/cells, length_n/cells
    f_points = list(range(cells + 1))
    face_f = cells
    face_n = cells if barrier is None else cells + 1
    n_points = list(range(face_n, face_n + cells + 1))
    links = layer_links(f_points, h_f, ferro)
    links += layer_links(n_points, h_n, normal)
    last = n_points[-1]
    if barrier is not None:
        links.append((2*face_f, 2*face_n, 1/barrier[0]))
        links.append((2*face_f + 1, 2*face_n + 1, 1/barrier[1]))
    if shunt > 0:
        links.append((2*face_f, 2*face_f + 1, shunt))
    if side_arm:
        arm = [face_n] + list(range(last + 1, last + cells + 1))
        links += layer_links(arm, h_n, normal)
    size = 2*(max(max(i, j) for i, j, _ in links)//2 + 1)
    table = np.array(links)
    i, j = table[:, 0].astype(int), table[:, 1].astype(int)
    g = table[:, 2]
    matrix = coo_matrix(
        (np.concatenate([g, g, -g, -g]),
         (np.concatenate([i, j, i, j]), np.concatenate([i, j, j, i]))),
        shape=(size, size)).tocsr()

    def outflow(v):
        """Net current leaving each node, from voltage differences."""
        flow = g*(v[i] - v[j])
        return (np.bincount(i, weights=flow, minlength=size)
                - np.bincount(j, weights=flow, minlength=size))

    volts = np.zeros(size)
    volts[:2] = 1.0
    free = np.ones(size, dtype=bool)
    free[[0, 1, 2*last, 2*last + 1]] = False
    solver = splu(matrix[free][:, free].tocsc())
    # Rounded diagonal sums of the matrix act as leaks to ground. Repeated
    # correction with link-by-link currents removes their effect.
    for _ in range(5):
        volts[free] -= solver.solve(outflow(volts)[free])
    current = outflow(volts)[:2].sum()
    excess = (1/current - parallel(ferro)*length_f
              - parallel(normal)*length_n)
    up, down = volts[0::2], volts[1::2]
    split = (up - down)/2/current
    link_up = (up[face_n] - up[face_n + 1])/(normal[0]*h_n)
    link_down = (down[face_n] - down[face_n + 1])/(normal[1]*h_n)
    spin_current = (link_up - link_down
                    + normal[2]*h_n*(up[face_n] - down[face_n]))/current
    flip_links = (i//2) == (j//2)
    flip_heat = np.sum((g*(volts[i] - volts[j])**2)[flip_links])/current**2
    weighted = ((up/ferro[0] + down/ferro[1])
                / (1/ferro[0] + 1/ferro[1]))/current
    mean = (up + down)/2/current
    return dict(excess=excess, split=split, spin_current=spin_current,
                flip_heat=flip_heat, weighted=weighted, mean=mean,
                face=face_f)


def ideal_excess(beta, r_f, r_n):
    return beta**2*r_f*r_n/(r_f + r_n)


def close(a, b, rtol=1e-4, atol=1e-7):
    # Relative grid error is of order (spacing/diffusion length)^2 = 1e-4
    # times a fraction below one; atol covers solver rounding at zero.
    return np.allclose(a, b, rtol=rtol, atol=atol)


# General cases given by channel resistivities and spin-flip conductances.
cases = [((1.0, 3.0, 0.02), (1.0, 1.0, 0.01)),
         ((2.0, 1.0, 0.50), (8.0, 8.0, 0.001)),
         ((0.1, 5.0, 0.30), (2.0, 2.0, 0.20)),
         ((4.0, 9.0, 0.001), (0.1, 0.1, 0.50)),
         ((2.0, 2.0, 0.10), (1.0, 1.0, 0.05))]
worst = 0.0
for ferro, normal in cases:
    l_f, l_n = diffusion_length(ferro), diffusion_length(normal)
    asym = (ferro[1] - ferro[0])/(ferro[1] + ferro[0])
    r_f = (ferro[0] + ferro[1])/4*l_f
    r_n = parallel(normal)*l_n
    found = network(ferro, normal, 14*l_f, 14*l_n)
    expected = ideal_excess(asym, r_f, r_n)
    face = found["face"]
    assert close(found["excess"], expected), (
        ferro, normal, found["excess"], expected)
    assert close(found["split"][face], asym*r_f*r_n/(r_f + r_n))
    assert close(found["spin_current"], asym*r_f/(r_f + r_n))
    assert close(found["flip_heat"], expected/2)
    if expected > 0:
        worst = max(worst, abs(found["excess"]/expected - 1))

# Cobalt plug joined end to end with a nonmagnetic line. The parameters are
# assumed, and r_SI depends strongly on them: a cobalt spin-diffusion length
# of 8 nm instead of 40 nm would lower it from 0.52 to 0.18 fOhm m^2.
rho_f_uohmcm, rho_n_uohmcm = 15.0, 3.0
beta, l_f, l_n = 0.4, 40.0, 200.0
length_f, length_n, width = 100.0, 500.0, 100.0
temperature, current_ma_cm2 = 300.0, 1.0
to_area_per_nm = 1e-8*1e-9/1e-15
rho_f = rho_f_uohmcm*to_area_per_nm
rho_n = rho_n_uohmcm*to_area_per_nm
rho_star = rho_f/(1 - beta**2)
r_f, r_n = rho_star*l_f, rho_n*l_n
cobalt = (2*rho_star*(1 - beta), 2*rho_star*(1 + beta),
          1/(4*rho_star*l_f**2))
line = (2*rho_n, 2*rho_n, 1/(4*rho_n*l_n**2))
assert close(parallel(cobalt), rho_f)
r_si = ideal_excess(beta, r_f, r_n)
split_per_j = beta*r_f*r_n/(r_f + r_n)
polarization = beta*r_f/(r_f + r_n)
long_run = network(cobalt, line, 14*l_f, 14*l_n)
face = long_run["face"]
assert close(long_run["excess"], r_si)
assert close(long_run["split"][face], split_per_j)
assert close(long_run["spin_current"], polarization)
assert close(long_run["flip_heat"], r_si/2)

# Decay over one diffusion length on each side (100 cells each).
decay_f = long_run["split"][face - 100]/long_run["split"][face]
decay_n = long_run["split"][face + 100]/long_run["split"][face]
assert close([decay_f, decay_n], np.exp(-1))

# Weighted potential is straight in the ferromagnet and jumps at the face.
positions = np.arange(face + 1)*14*l_f/face
straight = long_run["weighted"][0] - rho_f*positions
assert np.allclose(long_run["weighted"][:face + 1], straight,
                   rtol=0, atol=1e-6)
jump = long_run["weighted"][face] - long_run["mean"][face]
assert close(jump, r_si)

# Using the measured resistivity in rF must be detectably wrong.
misused = ideal_excess(beta, rho_f*l_f, r_n)
assert abs(misused - long_run["excess"]) > 0.01*r_si

# Finite layers whose far ends hold equal channel potentials.


def finite_excess(len_f, len_n):
    return ideal_excess(beta, r_f*np.tanh(len_f/l_f),
                        r_n*np.tanh(len_n/l_n))


finite = finite_excess(length_f, length_n)
short = finite_excess(l_f, l_n)
assert close(network(cobalt, line, length_f, length_n)["excess"], finite)
assert close(network(cobalt, line, l_f, l_n)["excess"], short)

# A second arm of the line takes spin current but no charge current. The
# junction is treated as a point, small beside the spin-diffusion lengths.
# For a plug 100 nm wide this is approximate: a two-dimensional solution
# gives about 0.36 fOhm m^2 instead of 0.34.
two_arms = beta**2/(1/r_f + 2/r_n)
arm_run = network(cobalt, line, 14*l_f, 14*l_n, side_arm=True)
assert close(arm_run["excess"], two_arms)

# Interface scattering and, separately, interface spin loss.
r_b, gamma, delta = 0.5, 0.75, 0.25
scattering = (beta**2*r_f + r_b
              - (beta*r_f + gamma*r_b)**2/(r_f + r_n + r_b))
barrier_run = network(cobalt, line, 14*l_f, 14*l_n,
                      barrier=(2*r_b*(1 - gamma), 2*r_b*(1 + gamma)))
assert close(barrier_run["excess"], scattering)
spin_loss = beta**2/(1/r_f + 1/r_n + delta**2/r_b)
# Flip conductance of a thin layer, lumped at the interface. This takes the
# channel splitting as constant across the layer. Letting it vary gives about
# 0.39 fOhm m^2 instead of 0.37, without the layer's series resistance.
layer_thickness = 1.0
layer_rho = r_b/layer_thickness
layer_length = layer_thickness/delta
layer_flip = 1/(4*layer_rho*layer_length**2)
loss_run = network(cobalt, line, 14*l_f, 14*l_n,
                   shunt=layer_flip*layer_thickness)
assert close(loss_run["excess"], spin_loss)

# Free-electron estimate of mean free path and ballistic contact scale.
k_fermi = 14e9
prefactor = 2*const.e**2*k_fermi**2/((2*np.pi)**3*const.hbar)
sigma_per_path = prefactor*2*np.pi*quad(lambda c: c*c, -1, 1)[0]
ballistic_g = prefactor*2*np.pi*quad(lambda c: c, 0, 1)[0]
rho_path = 3*np.pi**2*const.hbar/(const.e*k_fermi)**2
sharvin = const.h/(2*const.e**2)*4*np.pi/k_fermi**2
assert np.isclose(1/sigma_per_path, rho_path, rtol=1e-10, atol=0)
assert np.isclose(1/ballistic_g, sharvin, rtol=1e-10, atol=0)
path_f, path_n = rho_path*1e15/rho_f, rho_path*1e15/rho_n
# rho_path is in Ohm m^2; dividing fOhm m^2 by fOhm m^2/nm gives nm.
assert path_f < l_f and path_n < l_n

# Sizes in the device.
area_m2 = (width*1e-9)**2
series = rho_f*length_f + rho_n*length_n
current_density = current_ma_cm2*1e10
drop_uv = r_si*1e-15*current_density*1e6
splitting_uv = 2*split_per_j*1e-15*current_density*1e6
thermal_mv = const.k*temperature/const.e*1e3
amr_fraction, temp_coefficient = 0.01, 0.004
amr = amr_fraction*rho_f*length_f
drift = r_si/(series*temp_coefficient)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Cobalt resistivity, measured kind", rho_f_uohmcm, "uOhm cm")
show("Line resistivity", rho_n_uohmcm, "uOhm cm")
show("Bulk asymmetry beta", beta, "")
show("Spin-diffusion length, cobalt", l_f, "nm")
show("Spin-diffusion length, line", l_n, "nm")
show("Cobalt length", length_f, "nm")
show("Line length", length_n, "nm")
show("Side of square cross-section", width, "nm")
show("Temperature", temperature, "K")
show("Cobalt rho_star", rho_star/to_area_per_nm, "uOhm cm")
show("Spin resistance rF", r_f, "fOhm m^2")
show("Spin resistance rN", r_n, "fOhm m^2")
show("Interface A0/J", split_per_j, "fOhm m^2")
show("Interface spin current Js/J", polarization, "")
show("Ideal r_SI, formula", r_si, "fOhm m^2")
show("Ideal r_SI, network", long_run["excess"], "fOhm m^2")
show("Largest relative deviation, general cases", worst, "", 2)
show("Spin-flip heat/J^2, network", long_run["flip_heat"], "fOhm m^2")
show("Wrong value from measured rho in rF", misused, "fOhm m^2")
show("Contact resistance from r_SI", r_si*1e-15/area_m2, "Ohm", 3)
show("Equivalent cobalt length", r_si/rho_f, "nm", 3)
show("Bulk series resistance times area", series, "fOhm m^2")
show("r_SI over bulk series value", 100*r_si/series, "percent", 3)
show("Finite layers of example, r_SI", finite, "fOhm m^2")
show("Layers one diffusion length long, r_SI", short, "fOhm m^2")
show("Line with second arm, r_SI", two_arms, "fOhm m^2")
show("Assumed interface rb", r_b, "fOhm m^2")
show("Assumed interface asymmetry gamma", gamma, "")
show("Total excess with interface scattering", scattering, "fOhm m^2")
show("Assumed interface spin-loss delta", delta, "")
show("r_SI with interface spin loss alone", spin_loss, "fOhm m^2")
show("Assumed Fermi wavenumber", k_fermi*1e-9, "1/nm")
show("Mean free path estimate, cobalt channel average", path_f, "nm", 2)
show("Mean free path estimate, line", path_n, "nm", 2)
show("Mean free path/diffusion length, cobalt channel average", path_f/l_f, "", 2)
show("Mean free path/diffusion length, line", path_n/l_n, "", 2)
show("Ballistic contact scale", sharvin*1e15, "fOhm m^2", 2)
show("Assumed anisotropic magnetoresistance", 100*amr_fraction, "percent")
show("Its change of cobalt resistance", amr, "fOhm m^2", 2)
show("Assumed temperature coefficient", 100*temp_coefficient, "percent/K")
show("Temperature drift that mimics r_SI", drift, "K", 2)
show("Current density", current_ma_cm2, "MA/cm^2")
show("Extra interface voltage", drop_uv, "uV", 3)
show("Channel splitting 2 A0", splitting_uv, "uV", 3)
show("Thermal voltage", thermal_mv, "mV", 3)
print("finished without a failed check")
```

Running it gives:

```
Cobalt resistivity, measured kind: 15 uOhm cm
Line resistivity: 3 uOhm cm
Bulk asymmetry beta: 0.4
Spin-diffusion length, cobalt: 40 nm
Spin-diffusion length, line: 200 nm
Cobalt length: 100 nm
Line length: 500 nm
Side of square cross-section: 100 nm
Temperature: 300 K
Cobalt rho_star: 17.86 uOhm cm
Spin resistance rF: 7.143 fOhm m^2
Spin resistance rN: 6 fOhm m^2
Interface A0/J: 1.304 fOhm m^2
Interface spin current Js/J: 0.2174
Ideal r_SI, formula: 0.5217 fOhm m^2
Ideal r_SI, network: 0.5217 fOhm m^2
Largest relative deviation, general cases: 1.3e-05
Spin-flip heat/J^2, network: 0.2609 fOhm m^2
Wrong value from measured rho in rF: 0.48 fOhm m^2
Contact resistance from r_SI: 0.0522 Ohm
Equivalent cobalt length: 3.48 nm
Bulk series resistance times area: 30 fOhm m^2
r_SI over bulk series value: 1.74 percent
Finite layers of example, r_SI: 0.5148 fOhm m^2
Layers one diffusion length long, r_SI: 0.3974 fOhm m^2
Line with second arm, r_SI: 0.338 fOhm m^2
Assumed interface rb: 0.5 fOhm m^2
Assumed interface asymmetry gamma: 0.75
Total excess with interface scattering: 0.8771 fOhm m^2
Assumed interface spin-loss delta: 0.25
r_SI with interface spin loss alone: 0.3707 fOhm m^2
Assumed Fermi wavenumber: 14 1/nm
Mean free path estimate, cobalt channel average: 4.1 nm
Mean free path estimate, line: 21 nm
Mean free path/diffusion length, cobalt channel average: 0.1
Mean free path/diffusion length, line: 0.1
Ballistic contact scale: 0.83 fOhm m^2
Assumed anisotropic magnetoresistance: 1 percent
Its change of cobalt resistance: 0.15 fOhm m^2
Assumed temperature coefficient: 0.4 percent/K
Temperature drift that mimics r_SI: 4.3 K
Current density: 1 MA/cm^2
Extra interface voltage: 5.22 uV
Channel splitting 2 A0: 26.1 uV
Thermal voltage: 25.9 mV
finished without a failed check
```
